**Carrier gas and the precursor exposure of a deep hole**

In the diffusion-limited regime, with dilute precursor, Bosanquet's interpolation gives the exposure at the mouth as $E=E_K(1+D_K/D_m)$, where $E_K$ is its value without carrier and $D_K$, $D_m$ are the Knudsen and molecular diffusivities. It doubles at $p_2=\frac{9k_BT}{32\sigma^2d}\sqrt{1+m_A/m_B}$, with $d$ the hole diameter, $\sigma$ the mean molecular diameter and $m_A$, $m_B$ the masses of precursor and carrier molecules. The program asserts that quadrature over free flights reproduces $D_K$ and stays within 5 % of Bosanquet's interpolation at eight free paths, and that quadrature of the collision drag reproduces $D_m$. It asserts that time-marching of diffusion and site filling agrees within 1 % with the time-integrated equation, and that this equation gives the sharp-front exposure and the doubling pressure at sticking probability 1. It also asserts that the carrier hardly matters at very weak sticking, and that, with viscous flow neglected, the dilute formula holds for a small precursor fraction but not for equal pressures. For a hole 1 µm wide and 50 µm deep at 500 K, the output gives a doubling pressure of 121 Torr. A stagnant layer of 1 mm above the wafer, with 20 % open area, would add 400 % to the mouth exposure at that pressure.

## Numerical check

```python
"""Precursor exposure needed to coat a deep round hole, with carrier gas.

Result under test: in the diffusion-limited regime the exposure (precursor
partial pressure at the mouth times time) is
    E = E_K * (1 + D_K/D_m),   E_K = 2 s kT L^2 / (d D_K),
and it doubles at the carrier pressure
    p_2 = 9 kT / (32 sigma^2 d) * sqrt(1 + m_A/m_B).
d, L: hole diameter and depth; s: reactive sites per wall area;
D_K: Knudsen diffusivity; D_m: molecular diffusivity in the carrier;
m_A, m_B: masses of precursor and carrier molecules;
sigma: mean of the two hard-sphere diameters. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

TORR = const.torr
temperature = 500.0
kT = const.k * temperature
diameter, depth = 1.0e-6, 50.0e-6
site_density = 4.0e18
mass_A, mass_B = 100 * const.atomic_mass, 30 * const.atomic_mass
size_A, size_B = 0.6e-9, 0.4e-9
sigma = 0.5 * (size_A + size_B)
sticking = 0.05
p_precursor = 0.1 * TORR
aspect = depth / diameter
speed = np.sqrt(8 * kT / (np.pi * mass_A))
reduced_mass = mass_A * mass_B / (mass_A + mass_B)


# ---------- derived formulas ----------
def knudsen_diffusivity(d):
    return d * speed / 3


def molecular_diffusivity(p):
    return 3 * kT / (8 * p * sigma**2) * np.sqrt(kT / (2 * np.pi * reduced_mass))


def bosanquet(p, d):
    inverse = 1 / knudsen_diffusivity(d)
    if p > 0:
        inverse += 1 / molecular_diffusivity(p)
    return 1 / inverse


def front_exposure(p, d):
    return 2 * site_density * kT * depth**2 / (d * bosanquet(p, d))


def doubling_pressure(d):
    return 9 * kT / (32 * sigma**2 * d) * np.sqrt(1 + mass_A / mass_B)


D_K = knudsen_diffusivity(diameter)
p_double = doubling_pressure(diameter)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------- diffusivity in a tube from free flights ----------
# Start points are uniform in the tube and directions isotropic; each wall
# hit or gas collision erases the mean axial velocity.
# Returns D/(v d) for a gas free path given in units of d.
def flight_diffusivity(path):
    alpha, w_alpha = gauss(0, np.pi / 2, 40)
    part, w_part = gauss(0, 1, 40)
    theta, w_theta = gauss(0, np.pi / 2, 120)
    in_plane = np.cos(alpha)[:, None, None] * part[None, :, None]
    length = in_plane / np.sin(theta)[None, None, :]
    lost = -np.expm1(-length / path)
    return path * np.einsum(
        "i,j,k,ijk->", 4 / np.pi * np.cos(alpha)**2 * w_alpha, w_part,
        np.sin(theta) * np.cos(theta)**2 * w_theta, lost)


knudsen_from_flights = flight_diffusivity(1e4) * speed * diameter
assert abs(knudsen_from_flights / D_K - 1) < 3e-3
paths = [0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0, 20.0]
flight_ratio = {x: flight_diffusivity(x) * 3 * (1 + 1 / x) for x in paths}
worst_interpolation = max(abs(r - 1) for r in flight_ratio.values())
assert worst_interpolation < 0.05

# ---------- molecular diffusivity from the collision drag ----------
cross_section = quad(lambda b: 2 * np.pi * b * (
    1 - np.cos(np.pi - 2 * np.arcsin(b / sigma))) / sigma**2,
    0, sigma, epsabs=0)[0] * sigma**2
g, w_g = gauss(0, 10, 100)
c, w_c = gauss(-1, 1, 40)
drift = 0.01  # in units of sqrt(kT / reduced mass)
G, C = np.meshgrid(g, c, indexing="ij")
density = np.exp(-(G**2 - 2 * G * C * drift + drift**2) / 2) / (2 * np.pi)**1.5
drag_slope = np.einsum("i,j,ij->", w_g, w_c,
                       2 * np.pi * G**4 * C * density) / drift
friction = (p_double / kT) * cross_section * np.sqrt(reduced_mass * kT) * drag_slope
D_m_from_drag = kT / friction
assert abs(D_m_from_drag / molecular_diffusivity(p_double) - 1) < 1e-3


# ---------- coating with finite sticking ----------
# Time-integrated density, scaled as phi = beta v Phi/(4 s), obeys
# phi'' = K (1 - exp(-phi)); integrate from the closed end to the mouth.
def damkohler(beta, D):
    return beta * speed * depth**2 / (diameter * D)


def mouth_phi(K, end_coverage=0.95):
    start = [-np.log(1 - end_coverage), 0.0]
    sol = solve_ivp(lambda x, y: [y[1], -K * np.expm1(-y[0])], (0, 1), start,
                    rtol=1e-9, atol=1e-10)
    assert sol.success
    return sol.y[0, -1]


def sticking_exposure(beta, D):
    return 4 * site_density * kT / (beta * speed) * mouth_phi(damkohler(beta, D))


# Direct time-marching of quasi-steady diffusion and site filling.
def marched_phi(K, cells=200, dt=0.02, end_coverage=0.95):
    h = 1 / cells
    free = np.ones(cells)
    band = np.zeros((3, cells))
    band[0, 1:] = band[2, :-1] = -1 / h**2
    diagonal = np.full(cells, 2 / h**2)
    diagonal[0], diagonal[-1] = 3 / h**2, 1 / h**2
    source = np.zeros(cells)
    source[0] = 2 / h**2
    time = 0.0
    while free[-1] > 1 - end_coverage:
        band[1] = diagonal + K * free
        free *= np.exp(-solve_banded((1, 1), band, source) * dt)
        time += dt
        assert time < 1000
    return time


march_errors = []
for pressure in (0.0, p_double):
    K = damkohler(0.01, bosanquet(pressure, diameter))
    march_errors.append(abs(marched_phi(K) / mouth_phi(K) - 1))
assert max(march_errors) < 0.01

# Sharp-front law and multiplier in the strongly sticking limit.
for pressure in (0.0, 10 * TORR, p_double, 760 * TORR):
    full = sticking_exposure(1.0, bosanquet(pressure, diameter))
    assert abs(full / front_exposure(pressure, diameter) - 1) < 0.005


def multiplier(beta, p):
    return (sticking_exposure(beta, bosanquet(p, diameter))
            / sticking_exposure(beta, D_K))


p_double_search = brentq(lambda p: multiplier(1.0, p) - 2,
                         0.1 * p_double, 10 * p_double, rtol=1e-6)
assert abs(p_double_search / p_double - 1) < 0.01
weak_multiplier = multiplier(1e-5, p_double)
assert weak_multiplier < 1.05  # reaction-limited: the carrier hardly matters


# ---------- finite precursor fraction, carrier at rest in the hole ----------
# Densities in units of carrier density at the mouth, r = D_K/D_m there.
def fraction_shift(a0, r):
    def end_density(j):
        sol = solve_ivp(lambda x, y: [-j * (1 + r * y[1]), j * r * y[1]],
                        (0, 1), [a0, 1.0], rtol=1e-11, atol=1e-14)
        return sol.y[0, -1]
    flux = brentq(end_density, 0, a0, xtol=1e-15, rtol=1e-12)
    return a0 / (1 + r) / flux - 1


shift_dilute = fraction_shift(p_precursor / p_double, 1.0)
shift_equal = fraction_shift(1.0, 1.0)
assert abs(shift_dilute) < 1e-3 < abs(shift_equal)

# ---------- other neglected effects ----------
sticking_shift = (sticking_exposure(sticking, bosanquet(p_double, diameter))
                  / front_exposure(p_double, diameter) - 1)
mouth_shift_vacuum = 8 / (3 * aspect)
mouth_shift_double = mouth_shift_vacuum / 2
bottom_shift = 1 / (2 * aspect)
viscosity = 5 / (16 * size_B**2) * np.sqrt(mass_B * kT / np.pi)
viscous_share = p_precursor * diameter**2 / (32 * viscosity * D_K)
stored_share = p_precursor / kT * diameter / (4 * site_density)
film = 20e-9
narrow_shift = (front_exposure(p_double, diameter - 2 * film)
                / front_exposure(p_double, diameter) - 1)
layer, open_fraction = 1e-3, 0.2


def layer_shift(p):
    return (2 * open_fraction * layer * bosanquet(p, diameter)
            / (molecular_diffusivity(p) * depth))


# ---------- printed numbers ----------
E_K = front_exposure(0.0, diameter)
E_2 = front_exposure(p_double, diameter)
print(f"temperature: {temperature:.0f} K")
print(f"hole diameter: {diameter*1e6:.1f} um, depth: {depth*1e6:.0f} um")
print(f"aspect ratio: {aspect:.0f}")
print(f"site density: {site_density*1e-18:.1f} per nm2")
print(f"molar masses A, B: {mass_A/const.atomic_mass:.0f}, "
      f"{mass_B/const.atomic_mass:.0f} g/mol")
print(f"molecular diameters A, B: {size_A*1e9:.1f}, {size_B*1e9:.1f} nm")
print(f"mean diameter sigma: {sigma*1e9:.2f} nm")
print(f"precursor pressure at mouth: {p_precursor/TORR:.2f} Torr")
print(f"mean precursor speed: {speed:.1f} m/s")
print(f"Knudsen diffusivity: {D_K*1e4:.3f} cm2/s")
print(f"same from free flights: {knudsen_from_flights*1e4:.3f} cm2/s")
print(f"exposure without carrier: {E_K/TORR:.5f} Torr s")
print(f"pulse time without carrier: {E_K/p_precursor:.4f} s")
print(f"doubling pressure: {p_double/TORR:.1f} Torr = {p_double/1e3:.2f} kPa")
print(f"same by root search, sticking 1: {p_double_search/TORR:.1f} Torr")
print(f"D_m at doubling, from drag: {D_m_from_drag*1e4:.3f} cm2/s")
print(f"exposure at doubling pressure: {E_2/TORR:.5f} Torr s")
print(f"pulse time at doubling pressure: {E_2/p_precursor:.4f} s")
for p in (1, 10, 100, 760):
    D_m = molecular_diffusivity(p * TORR)
    print(f"carrier {p} Torr: D_m {D_m*1e4:.4g} cm2/s, "
          f"multiplier {front_exposure(p*TORR, diameter)/E_K:.4f}")
for d in (0.1e-6, 1e-6, 10e-6):
    print(f"doubling pressure, d = {d*1e6:.1f} um: "
          f"{doubling_pressure(d)/TORR:.4g} Torr")
for x in (0.1, 1.0, 5.0):
    print(f"D(flights)/D(Bosanquet), free path {x:.1f} d: {flight_ratio[x]:.4f}")
print(f"largest Bosanquet error on 8 paths: {100*worst_interpolation:.2f} %")
print(f"largest time-marching difference: {100*max(march_errors):.2f} %")
for beta in (1.0, sticking, 1e-3, 1e-5):
    print(f"multiplier at doubling pressure, sticking {beta:g}: "
          f"{multiplier(beta, p_double):.4f}")
print("Neglected effects, as change of exposure:")
print(f"sticking {sticking}, end coverage 0.95: {100*sticking_shift:.2f} %")
print(f"mouth, no carrier, thin-opening rule (underestimate): {100*mouth_shift_vacuum:.2f} %")
print(f"mouth, at doubling pressure, rough estimate: {100*mouth_shift_double:.2f} %")
print(f"bottom of hole: {100*bottom_shift:.2f} %")
print(f"precursor fraction at doubling: {100*shift_dilute:.4f} %")
print(f"same if precursor equals carrier, without viscous flow: {100*shift_equal:.1f} %")
print(f"viscous flow, order of size: {100*viscous_share:.4f} %")
print(f"gas stored in hole / wall sites: {100*stored_share:.4f} %")
print(f"after a {film*1e9:.0f} nm film on the wall: {100*narrow_shift:.1f} %")
print(f"stagnant layer {layer*1e3:.0f} mm, open area {open_fraction}:")
print(f"  at 1 Torr: {100*layer_shift(TORR):.1f} %")
print(f"  at doubling pressure: {100*layer_shift(p_double):.0f} %")
print("no test failed")
```

It prints:

```
temperature: 500 K
hole diameter: 1.0 um, depth: 50 um
aspect ratio: 50
site density: 4.0 per nm2
molar masses A, B: 100, 30 g/mol
molecular diameters A, B: 0.6, 0.4 nm
mean diameter sigma: 0.50 nm
precursor pressure at mouth: 0.10 Torr
mean precursor speed: 325.4 m/s
Knudsen diffusivity: 1.085 cm2/s
same from free flights: 1.084 cm2/s
exposure without carrier: 0.00955 Torr s
pulse time without carrier: 0.0955 s
doubling pressure: 121.3 Torr = 16.17 kPa
same by root search, sticking 1: 121.3 Torr
D_m at doubling, from drag: 1.085 cm2/s
exposure at doubling pressure: 0.01910 Torr s
pulse time at doubling pressure: 0.1910 s
carrier 1 Torr: D_m 131.5 cm2/s, multiplier 1.0082
carrier 10 Torr: D_m 13.15 cm2/s, multiplier 1.0825
carrier 100 Torr: D_m 1.315 cm2/s, multiplier 1.8247
carrier 760 Torr: D_m 0.173 cm2/s, multiplier 7.2676
doubling pressure, d = 0.1 um: 1213 Torr
doubling pressure, d = 1.0 um: 121.3 Torr
doubling pressure, d = 10.0 um: 12.13 Torr
D(flights)/D(Bosanquet), free path 0.1 d: 1.0179
D(flights)/D(Bosanquet), free path 1.0 d: 0.9857
D(flights)/D(Bosanquet), free path 5.0 d: 0.9538
largest Bosanquet error on 8 paths: 4.62 %
largest time-marching difference: 0.17 %
multiplier at doubling pressure, sticking 1: 2.0001
multiplier at doubling pressure, sticking 0.05: 1.9877
multiplier at doubling pressure, sticking 0.001: 1.5553
multiplier at doubling pressure, sticking 1e-05: 1.0118
Neglected effects, as change of exposure:
sticking 0.05, end coverage 0.95: 0.35 %
mouth, no carrier, thin-opening rule (underestimate): 5.33 %
mouth, at doubling pressure, rough estimate: 2.67 %
bottom of hole: 1.00 %
precursor fraction at doubling: 0.0103 %
same if precursor equals carrier, without viscous flow: 12.9 %
viscous flow, order of size: 0.0188 %
gas stored in hole / wall sites: 0.0121 %
after a 20 nm film on the wall: 6.3 %
stagnant layer 1 mm, open area 0.2:
  at 1 Torr: 6.5 %
  at doubling pressure: 400 %
no test failed
```
